# Shell thickness on a nanowire array from a film-equivalent dose

**The situation.** Vertical cylindrical ZnTe wires of radius $R=50$ nm and length $L=2000$ nm stand on a square lattice of pitch $p=500$ nm. CdTe is then deposited by molecular beam epitaxy. The dose is quoted as a film-equivalent thickness $H=100$ nm: spread over a flat substrate of the same horizontal area, the deposited material would form a film of thickness $H$. Film and shell have the same density unless a part says otherwise.

## Part (a): The shell thickness

**Question.** The whole dose ends up on the sidewalls, as a shell of uniform thickness $t$. The tops and the floor between the wires gain nothing, and $L$ does not change. Derive $t$ and show that it is about 30 nm.

**Model answer.** On a square lattice there is one wire per area $p^2$. A film of thickness $H$ over that area has the volume

$$V=Hp^2=100\times500^2\ \text{nm}^3=2.5\times10^7\ \text{nm}^3 .$$

The shell fills the space between cylinders of radii $R$ and $R+t$, so its volume is

$$V=\pi L\left[(R+t)^2-R^2\right].$$

Equate the two volumes, divide by $\pi L$ and add $R^2$:

$$(R+t)^2=R^2+\frac{Hp^2}{\pi L}.$$

The outer radius $R+t$ is positive, so the positive square root applies:

$$\boxed{t=\sqrt{R^2+\frac{Hp^2}{\pi L}}-R}$$

The negative root would give $t<-R$, which is not a thickness. With the numbers,

$$\frac{Hp^2}{\pi L}=\frac{2.5\times10^7}{2000\,\pi}\ \text{nm}^2=3978.9\ \text{nm}^2,$$

$$R+t=\sqrt{2500+3978.9}\ \text{nm}=80.49\ \text{nm},\qquad t=30.49\ \text{nm}\approx30\ \text{nm}.$$

The shell is thinner than the equivalent film because the bare sidewalls have $2\pi RL/p^2=2.51$ times the area of the substrate.

## Part (b): Unrolling the wall

**Question.** A student divides the deposited volume by the bare sidewall area. What thickness $t_0$ results, and how is it related to $t$? Can an expansion in powers of $t_0/R$ correct it here?

**Model answer.** The estimate treats the wall as a flat sheet:

$$t_0=\frac{Hp^2}{2\pi RL}=39.8\ \text{nm}.$$

To compare it with $t$, write the shell volume as $\pi L(2Rt+t^2)$, set it equal to $Hp^2=2\pi RL\,t_0$, and divide by $2\pi RL$:

$$t_0=t+\frac{t^2}{2R}.$$

The last term is positive, so $t_0>t$. It is the extra volume needed because the perimeter grows with the shell. Here it is $30.49^2/100=9.3$ nm, which accounts for the whole difference.

Inserting $Hp^2/(\pi L)=2Rt_0$ in the boxed result gives

$$t=R\left(\sqrt{1+x}-1\right),\qquad x=\frac{2t_0}{R}.$$

For $x\ll1$ the expansion begins $t=t_0-t_0^2/(2R)+\dots$, and the flat-wall estimate is the leading term. For $x\gg1$ the core hardly matters and $t\approx\sqrt{2Rt_0}$, so the thickness grows as the square root of the dose.

In the binomial series of $\sqrt{1+x}$, the coefficients of $x^{k+1}$ and $x^k$ have the ratio $(\tfrac12-k)/(k+1)$, whose magnitude tends to 1 for large $k$. The ratio of successive terms therefore tends to $x$ in magnitude, and the series diverges for $x>1$. Here $x=1.592$. The sums through orders 1, 2 and 3 are 39.8, 24.0 and 36.6 nm; through order 20 the sum is $-1011$ nm. Adding terms of this series cannot repair the estimate, so the closed form with the square root should be used.

## Part (c): Growth rate, dose errors and contact

**Question.** Find $dt/dH$. Use it to estimate the effect of losing 10% of the dose. At what dose would neighbouring shells touch?

**Model answer.** An increment $dH$ brings the volume $p^2\,dH$, which covers the present sidewall area $2\pi(R+t)L$ to a depth $dt$. Hence

$$\frac{dt}{dH}=\frac{p^2}{2\pi L(R+t)}.$$

The slope falls from 0.398 at the start to 0.247 at $H=100$ nm, as the same supply covers a growing perimeter.

A loss of 10% lowers $H$ by 10 nm, so the linear estimate is a reduction of $0.247\times10=2.5$ nm. The full formula with $H=90$ nm gives $t=27.98$ nm, also a reduction of 2.5 nm.

Shells touch when $R+t=p/2$. Setting the deposited volume equal to the shell volume at that radius gives

$$H_c=\frac{\pi L\left[(p/2)^2-R^2\right]}{p^2}
=\frac{2000\,\pi\,(62500-2500)}{250000}\ \text{nm}=1508\ \text{nm}.$$

Beyond $H_c$ the cylinders would overlap and the formula fails. At 100 nm the remaining gap is $500-2\times80.49=339$ nm, so contact is far away.

## Part (d): Facets, tops and floor

**Question.** Keep $H$, $p$ and $L$ fixed. Find $t$ if (i) the wire is hexagonal and its facets stay flat, (ii) the tops are coated to the same thickness, (iii) the tops and the floor are both coated to the same thickness. Take square edges in (ii) and (iii).

**Model answer.** (i) Let $a$ be the distance from the axis to a facet. The hexagon consists of six triangles of height $a$ and base $2a/\sqrt3$, so its area is

$$6\times\frac12\times\frac{2a}{\sqrt3}\times a=2\sqrt3\,a^2 .$$

Growth moves each facet outward by $t$, and the volume balance becomes

$$2\sqrt3\,L\left[(a+t)^2-a^2\right]=Hp^2,
\qquad t=\sqrt{a^2+\frac{Hp^2}{2\sqrt3\,L}}-a .$$

The answer depends on what "radius 50 nm" means for a hexagon:

- If $a=50$ nm, then $t=28.2$ nm.
- If the hexagon has the area of the circular core, $a^2=\pi R^2/(2\sqrt3)$ and $t=29.0$ nm.
- If the corners lie 50 nm from the axis, $a=\sqrt3R/2$ and $t=30.7$ nm.

(ii) The coated wire has radius $R+t$ and height $L+t$. Subtracting the core volume gives

$$\pi(R+t)^2(L+t)-\pi R^2L=Hp^2 .$$

This cubic equation has the numerical solution $t=29.9$ nm. The tops are small and take little material.

(iii) The floor outside the coated wire adds $[p^2-\pi(R+t)^2]t$. Together with the left side of (ii), the terms $\pi(R+t)^2t$ cancel, leaving

$$p^2t+\pi L(2Rt+t^2)=Hp^2 .$$

Divide by $\pi L$ and define $b=R+p^2/(2\pi L)$:

$$t^2+2bt-\frac{Hp^2}{\pi L}=0,
\qquad t=-b+\sqrt{b^2+\frac{Hp^2}{\pi L}}=24.3\ \text{nm}.$$

The positive root is taken as before. The term $p^2t$ is the share of floor and tops; relative to the dose it is $t/H$, or 24%. A coating that covers every surface equally therefore does not give the 30 nm shell.

## Part (e): What the beam reaches directly

**Question.** The beam is tilted by $\theta=35^\circ$ from the substrate normal while the substrate rotates. Atoms that land on the floor or the tops stay there. Estimate the fraction that strikes the bare sidewalls directly, and explain how mutual shadowing and shell growth change the calculation. What thickness results?

**Model answer.** Follow the rays from the horizontal plane at the wire tops, which they cross uniformly. A ray that reaches the floor moves sideways by

$$s=L\tan\theta=1400\ \text{nm}.$$

Seen from above, a ray strikes a given wire if it starts inside the region swept by the wire's disc when the disc is shifted by $s$ against the ray direction. This region consists of a rectangle of area $2Rs$ and two half-discs. Starting points inside the original disc hit the top, and removing them leaves the area $2Rs$. If the regions of different wires did not overlap, the sidewall fraction would be

$$\frac{2Rs}{p^2}=\frac{2\times50\times1400}{500^2}=0.56 .$$

Since $s$ spans almost three pitches, the regions can overlap, and a ray deposits on the first wire it meets. Tracing rays through the array and averaging over azimuth gives 0.465 for the bare wires. The tops receive $\pi R^2/p^2=0.031$, and the floor about 0.50.

Let $f(r)$ be the sidewall fraction at outer radius $r$. Assume that migration along each sidewall keeps the radius uniform. Neglect the rise of the tops and the floor as they collect material; it is at most about $H$, or 5% of $L$. Then

$$\frac{d(\pi r^2L)}{dH}=p^2f(r)
\quad\Rightarrow\quad
H=\int_R^{R+t}\frac{2\pi Lr}{p^2f(r)}\,dr .$$

Numerical integration with the traced $f(r)$ gives $t=17.8$ nm. The mean captured fraction follows from the shell volume divided by the dose volume:

$$\frac{2Rt+t^2}{Hp^2/(\pi L)}=\frac{1776+315}{3978.9}=0.53 .$$

It exceeds the initial 0.465 because the thicker wires intercept more of the beam.

Direct impact is also uneven along the wire: at the start, the upper half receives 56% of the sidewall hits. A uniform shell therefore needs transport along the wall, even before the floor is considered.

The result of part (a) thus rests on a strong condition. At the start about half of the beam lands first on the floor, a share that falls as the shells grow, and this material must reach the sidewalls by migration or by re-emission from a surface on which it does not stick. Re-emitted atoms that escape upward are lost to the shell and lower $t$.

## Part (f): Layers, strain and the real material

**Question.** Use rough lattice constants of 0.65 nm for CdTe and 0.61 nm for ZnTe, and a rough Poisson ratio $\nu=0.4$. For the shell of part (a), find the number of CdTe formula units per wire and of $\{110\}$ layers. Estimate the change in $t$ if the shell is stretched or compressed along the axis to match a rigid core, with its sides free. How does the model compare with real wires?

**Model answer.** The cubic cell of zinc-blende CdTe, of edge $a_s=0.65$ nm, holds four formula units, so each wire receives

$$N=\frac{4Hp^2}{a_s^3}\approx3.6\times10^8 .$$

For the layer spacing, project the lattice vectors on the unit vector along $[110]$. The face-centred vector $(a_s/2)(0,1,1)$ has the projection $a_s/(2\sqrt2)$, and the projections of all lattice vectors are multiples of this. The shift between the Cd and Te sublattices, $(a_s/4)(1,1,1)$, has the same projection and adds no planes in between. The spacing is $a_s/(2\sqrt2)=0.230$ nm, and the shell has about 130 layers.

Matching the core requires the axial strain

$$e=\frac{0.61}{0.65}-1=-6.2\%,$$

which is a compression. Each transverse direction expands by the factor $1-\nu e$, so the volume changes by the factor

$$(1+e)(1-\nu e)^2,$$

a reduction of 1.5%. The number of formula units is fixed, so $H$ in the boxed result is multiplied by this factor, giving $t=30.1$ nm. At a strain of 6% the second-order terms of this product are not fixed by $\nu$ alone: the linear form $1+e(1-2\nu)$ gives 1.2% and $t=30.2$ nm, so the last digit is uncertain. The Poisson ratio depends on the wire axis: 0.4 suits an axis along $[001]$, while along $[111]$, the axis of hexagonal wires with $\{110\}$ facets, it is about 0.3 for CdTe. The volume then falls by about 2.7% (2.5% in the linear form), and $t$ is 29.8 to 29.9 nm. Hoop strain is left out, although it matters about as much: if the shell also matched the core around its circumference, a linear isotropic estimate gives a total reduction in $t$ of about 0.6 nm for $\nu=0.4$ and 1.1 nm for $\nu=0.3$. With so large a misfit, a shell this thick is expected to relax by forming dislocations, which would bring its density closer to the unstrained value.

The dimensions and the beam angle here are round illustrative values. Real wires can be faceted or tapered. For this geometry, facet shape moves the thickness by up to about 2 nm, and axial strain on a rigid core by about 0.3 to 0.7 nm, depending on the wire axis. A real ZnTe core is not rigid: its cross-section is smaller than that of the shell, so in a coherent wire it would take about half of the misfit and lengthen by about 3%. A linear isotropic estimate of this fully coherent state lowers $t$ by about 1 to 1.6 nm; relaxation by dislocations would reduce the effect. The assumption that matters most is complete collection by the sidewalls: without any transfer from the floor or the tops, the model gives about 18 nm instead of 30 nm for a beam at $35^\circ$. This value depends strongly on the angle: it is about 13 nm at $25^\circ$ and 22 nm at $45^\circ$. To plan a shell from a film-equivalent dose, one must therefore know whether the floor keeps the material it receives. The numerical output lists the values for the $35^\circ$ beam and $\nu=0.4$.

## Table of computed values

```
Core radius R: 50 nm
Wire length L: 2000 nm
Square pitch p: 500 nm
Film-equivalent dose H: 100 nm
Dose volume per wire: 2.500e+07 nm^3
Shell cross-section H p^2/L: 12500 nm^2
H p^2/(pi L): 3978.9 nm^2
Bare sidewall area / cell area: 2.513
Outer radius R+t: 80.49 nm
Shell thickness t: 30.49 nm
t from filling small squares: 30.49 nm
Flat-wall estimate t0: 39.79 nm
Series parameter 2 t0/R: 1.592
Series through order 1: 39.8 nm
Series through order 2: 24.0 nm
Series through order 3: 36.6 nm
Series through order 10: 2.6 nm
Series through order 20: -1011.0 nm
Initial dt/dH: 0.398 nm per nm
Final dt/dH: 0.247 nm per nm
Final dt/dH from filling: 0.247 nm per nm
Gap left between shells: 339.0 nm
Dose at which shells touch: 1508 nm
t if tops are coated too: 29.90 nm
t if tops and floor are coated too: 24.25 nm
t, hexagonal wire, equal core area: 29.04 nm
t, hexagonal wire, apothem 50 nm: 28.16 nm
t, hexagonal wire, corner radius 50 nm: 30.75 nm
t if 10 percent of dose is lost: 27.98 nm
Beam angle from normal (rough): 35 degrees
Horizontal ray path over wire length: 1400 nm
Initial direct sidewall fraction: 0.465
Same fraction without shadow overlap: 0.560
Initial top-facet fraction: 0.031
Initial floor fraction: 0.503
Upper-half share of direct side hits: 0.564
t from direct beam only: 17.76 nm
Ray mesh shift of that t: 0.004 nm
CdTe lattice constant (rough): 0.65 nm
ZnTe lattice constant (rough): 0.61 nm
Poisson ratio (rough): 0.4
CdTe formula units per wire: 3.64e+08
CdTe {110} layer spacing: 0.230 nm
CdTe {110} layers in shell: 133
Axial misfit strain: -6.2 percent
Shell volume change by strain: -1.5 percent
t with coherent axial strain: 30.13 nm
```
